# Repulsion of two 90° kinks inside a 180° ferroelectric wall: a numerical check

```python
"""
Result under test: in the fourfold quartic ferroelectric model
  F = int dx [ g/2 (P1'^2+P2'^2) - a/2 (P1^2+P2^2) + b/4 (P1^4+P2^4) + c/2 P1^2 P2^2 ]
the two 90-degree kinks of a 180-degree wall repel when r = c/b is just below 3; to first order in gamma
  E(d) = (2 gamma q^4/k) f(k d),   f(z) = (z coth z - 1)/sinh(z)^2,
  gamma = (3b-c)/2, beta = (b+c)/2, q^2 = a/(2b), k^2 = beta q^2/(2g).
u = (P1+P2)/sqrt2 and v = (P1-P2)/sqrt2 each carry one kink; d is their distance.
Tests use units a = b = g = 1 (length sqrt(g/a), energy density a^2/b).
A misfit density w*((1-u*v/q^2)/2)^2 models a clamped, strained middle domain.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.sparse import diags, bmat, identity
from scipy.sparse.linalg import spsolve

Q = np.sqrt(0.5)


def overlap(z):
    if abs(z) < 1e-2:
        return 1 / 3 - 2 * z**2 / 15
    return (z / np.tanh(z) - 1) / np.sinh(z)**2


def overlap_slope(z):
    if abs(z) < 2e-2:
        return -4 * z / 15
    s2 = np.sinh(z)**2
    return (3 / np.tanh(z) - 2 * z - 3 * z / s2) / s2


def misfit_shape(z):
    zcoth = 1 + z**2 / 3 if abs(z) < 1e-2 else z / np.tanh(z)
    return zcoth - 1 + overlap(z)


def kink_rate(r):
    return np.sqrt((1 + r) / 8)


def first_order(r, d):
    k = kink_rate(r)
    return (3 - r) / 4 / k * overlap(k * d)


# ---- exact rewriting of the local energy, by symbolic algebra
a, b, c, us, vs = sp.symbols('a b c u v', positive=True)
p1, p2 = (us + vs) / sp.sqrt(2), (us - vs) / sp.sqrt(2)
local = (-a / 2 * (p1**2 + p2**2) + b / 4 * (p1**4 + p2**4)
         + c / 2 * p1**2 * p2**2 + a**2 / (4 * b))
A, B = us**2 - a / (2 * b), vs**2 - a / (2 * b)
rewritten = (b + c) / 8 * (A**2 + B**2) + (3 * b - c) / 4 * A * B
assert sp.simplify(sp.expand(local - rewritten)) == 0

# ---- overlap integrals by quadrature
for z in (0.3, 1.0, 2.5, 4.0):
    val = quad(lambda x: 1 / np.cosh(x)**2 / np.cosh(x - z)**2, -25, 25 + z,
               points=[0, z], limit=200)[0]
    assert abs(val - 4 * overlap(z)) < 1e-8
    val = quad(lambda x: ((1 - np.tanh(x) * np.tanh(x - z)) / 2)**2, -25, 25 + z,
               points=[0, z], limit=200)[0]
    assert abs(val - misfit_shape(z)) < 1e-8
    num = (overlap(z + 1e-4) - overlap(z - 1e-4)) / 2e-4
    assert abs(num - overlap_slope(z)) < 1e-6
assert all(overlap_slope(z) < 0 for z in np.linspace(0.05, 12, 400))

# ---- constrained minimization of the original P1, P2 energy on a grid
H = 0.05
X = np.arange(-400, 401) * H
MID = 400
NX = len(X)
LAP = diags([np.ones(NX - 1), -2 * np.ones(NX), np.ones(NX - 1)], [-1, 0, 1]) / H**2


def relax(r, u, v, fixed_u, fixed_v, w=0.0):
    """Newton search for a stationary profile; fixed points keep their values."""
    free = np.ones(2 * NX)
    free[[0, NX - 1, NX, 2 * NX - 1]] = 0
    free[np.asarray(fixed_u, int)] = 0
    free[NX + np.asarray(fixed_v, int)] = 0
    mask, rest = diags(free), diags(1 - free)
    y = np.concatenate([u, v])
    for _ in range(80):
        u, v = y[:NX], y[NX:]
        P1, P2 = (u + v) / np.sqrt(2), (u - v) / np.sqrt(2)
        W1 = -P1 + P1**3 + r * P1 * P2**2
        W2 = -P2 + P2**3 + r * P2 * P1**2
        e = 0.5 - u * v
        gu = -(LAP @ u) + (W1 + W2) / np.sqrt(2) - 2 * w * e * v
        gv = -(LAP @ v) + (W1 - W2) / np.sqrt(2) - 2 * w * e * u
        res = free * np.concatenate([gu, gv])
        if np.max(np.abs(res)) < 1e-10:
            break
        W11 = -1 + 3 * P1**2 + r * P2**2
        W22 = -1 + 3 * P2**2 + r * P1**2
        W12 = 2 * r * P1 * P2
        huu = (W11 + W22) / 2 + W12 + 2 * w * v**2
        hvv = (W11 + W22) / 2 - W12 + 2 * w * u**2
        huv = (W11 - W22) / 2 + 2 * w * (u * v - e)
        hess = bmat([[-LAP + diags(huu), diags(huv)], [diags(huv), -LAP + diags(hvv)]])
        step = spsolve((mask @ hess @ mask + rest).tocsc(), -res)
        y = y + step * min(1.0, 0.3 / np.max(np.abs(step)))
    else:
        raise AssertionError("profile search did not converge")
    dens = (-(P1**2 + P2**2) / 2 + (P1**4 + P2**4) / 4 + r / 2 * P1**2 * P2**2
            + 0.25 + w * e**2)
    energy = (np.sum(np.diff(u)**2) + np.sum(np.diff(v)**2)) / (2 * H) + H * dens.sum()
    return energy, u, v


def kink(r, centre):
    y = Q * np.tanh(kink_rate(r) * (X - centre))
    y[0], y[-1] = -Q, Q
    return y


def single_wall(r, frozen=False):
    return relax(r, kink(r, 0), Q * np.ones(NX), [MID], np.arange(NX) if frozen else [])


def pair_energy(r, n):
    i = MID - n // 2
    return relax(r, kink(r, X[i]), kink(r, X[i + n]), [i], [i + n])[0]


def interaction(r, n):
    return pair_energy(r, n) - 2 * single_wall(r)[0]


frozen_energy = single_wall(2.9, True)[0]
assert abs(frozen_energy / (2 / 3 * kink_rate(2.9)) - 1) < 1e-3
assert abs(pair_energy(2.9, 0) / (4 / 3 * Q) - 1) < 1e-3
shift = {r: single_wall(r)[0] - single_wall(r, True)[0] for r in (2.8, 2.9)}
shift_ratio = shift[2.8] / shift[2.9]
assert shift[2.9] < 0 and 3.6 < shift_ratio < 4.4      # second order in gamma

# error of the first-order law: small, and halved when gamma is halved
for n in (0, 28, 56, 84):
    dev = interaction(2.9, n) / first_order(2.9, n * H) - 1
    assert abs(dev) < 4 * 0.05 / 1.95                  # a few times gamma/beta
dev_a = interaction(2.9, 0) / first_order(2.9, 0) - 1
dev_b = interaction(2.95, 0) / first_order(2.95, 0) - 1
assert 1.7 < dev_a / dev_b < 2.3
assert interaction(3.1, 28) < 0 and abs(interaction(3.0, 28)) < 1e-6

# ---- far field at r = 2: rate and amplitude of the slow transverse mode
far1, far2 = interaction(2.0, 200), interaction(2.0, 240)
far_rate = np.log(far1 / far2) / (40 * H)
_, u1, v1 = single_wall(2.0)
tail = (v1[MID + 120] - u1[MID + 120]) / np.sqrt(2) * np.exp(120 * H)
far_ratio = far2 / (2 * tail**2 * np.exp(-240 * H))
assert far1 > far2 > 0 and abs(far_rate - 1) < 0.02 and abs(far_ratio - 1) < 0.05


# ---- stability of the unsplit wall against the second component
def lowest_mode(r, w=0.0):
    p = np.tanh(np.sqrt((1 + w) / 2) * X)
    diag = 2 / H**2 - 1 + r * p**2 + w * (1 - p**2)
    return eigh_tridiagonal(diag, -np.ones(NX - 1) / H**2, select='i',
                            select_range=(0, 0))[0][0]


for r in (2.0, 2.5, 2.9, 3.0, 3.3):
    s = (-1 + np.sqrt(1 + 8 * r)) / 2
    assert abs(lowest_mode(r) - (s - 2) / 2) < 1e-3
w_limit = (3 - 2.9) / 6
assert lowest_mode(2.9, 0.9 * w_limit) < 0 < lowest_mode(2.9, 1.1 * w_limit)


# ---- relaxational dynamics of the full fields
def crossing(x, y):
    i = np.where((y[:-1] < 0) & (y[1:] >= 0))[0][0]
    return x[i] - y[i] * (x[i + 1] - x[i]) / (y[i + 1] - y[i])


def simulate(r, time, z0=1.0, h=0.2, dt=0.01):
    x = np.arange(-80, 81) * h
    k = kink_rate(r)
    u = Q * np.tanh(k * x + z0 / 2)
    v = Q * np.tanh(k * x - z0 / 2)
    P = np.array([u + v, u - v]) / np.sqrt(2)
    for _ in range(int(round(time / dt))):
        m = P[:, 1:-1]
        sq = m * m
        rate = (P[:, 2:] - 2 * m + P[:, :-2]) / h**2 + m * (1 - sq - r * sq[::-1])
        P[:, 1:-1] += dt * rate
    return k * (crossing(x, P[0] - P[1]) - crossing(x, P[0] + P[1]))


def collective(r, time, z0=1.0):
    return solve_ivp(lambda t, z: [-0.75 * (3 - r) * overlap_slope(z[0])], (0, time),
                     [z0], rtol=1e-8, atol=1e-10).y[0, -1]


sim = {(2.9, 100): 0, (2.9, 300): 0, (3.0, 100): 0, (3.1, 100): 0}
for key in sim:
    sim[key] = simulate(*key)
    assert abs(sim[key] / collective(*key) - 1) < 0.05   # small when gamma is small
assert sim[2.9, 300] > sim[2.9, 100] > 1 > sim[3.1, 100]
assert abs(sim[3.0, 100] - 1) < 2e-3

# ---- worked example, SI inside, rough regime of a layered ferroelectric
P0, chi, ratio, g_si = 0.20, 100.0, 2.8, 1.0e-9
strain, modulus, layer, temperature = 7e-4, 1.0e11, 1.25e-9, 300.0
a_si = 1 / (2 * const.epsilon_0 * chi)
b_si = a_si / P0**2
q2 = P0**2 / 2
beta, gamma = b_si * (1 + ratio) / 2, b_si * (3 - ratio) / 2
k_si = np.sqrt(beta * q2 / (2 * g_si))
sigma = 4 / 3 * g_si * k_si * q2
xi, dens_unit = np.sqrt(g_si / a_si), a_si * P0**2
press_scale = 2 * gamma * q2**2
peak = minimize_scalar(overlap_slope, bounds=(0.1, 3), method='bounded')
peak_press = -press_scale * peak.fun
W0 = modulus * strain**2
strain_limit = np.sqrt(2 / 3 * press_scale / modulus)
assert strain < strain_limit


def total(z):
    return (press_scale * overlap(z) + W0 * misfit_shape(z)) / k_si


best = minimize_scalar(total, bounds=(0.1, 8), method='bounded')
d_eq = best.x / k_si
n_eq = d_eq / xi
_, uf, vf = relax(ratio, kink(ratio, 0), kink(ratio, n_eq), [MID], [], W0 / dens_unit)
d_full = (crossing(X, vf) - crossing(X, uf)) * xi
assert abs(d_full / d_eq - 1) < 0.08                     # from second-order energy terms


def layered_kink(kappa, on_layer, m=80):
    """Energy sum of a kink on discrete layers, centred on or between layers."""
    n = np.arange(1, m + 1)
    t = np.tanh(kappa * (n if on_layer else n - 0.5))
    for _ in range(60):
        left = np.concatenate([[0.0 if on_layer else -t[0]], t[:-1]])
        right = np.concatenate([t[1:], [1.0]])
        res = (right - 2 * t + left) / kappa**2 + 2 * t * (1 - t**2)
        if np.max(np.abs(res)) < 1e-12:
            break
        jac = (np.diag(-2 / kappa**2 + 2 - 6 * t**2)
               + (np.eye(m, k=1) + np.eye(m, k=-1)) / kappa**2)
        if not on_layer:
            jac[0, 0] -= 1 / kappa**2
        t = t - np.linalg.solve(jac, res)
    assert np.max(np.abs(res)) < 1e-9
    links = 2 * np.sum(np.diff(np.concatenate([t, [1.0]]))**2)
    links += 2 * t[0]**2 if on_layer else 4 * t[0]**2
    return links / kappa**2 + 2 * np.sum((1 - t**2)**2) + (1 if on_layer else 0)


def pinning(g_value):
    k = np.sqrt(beta * q2 / (2 * g_value))
    on, between = (layered_kink(k * layer, s) for s in (True, False))
    unit = beta * q2**2 / 4 * layer
    assert abs(unit * (on + between) / 2 / (4 / 3 * g_value * k * q2) - 1) < 0.15
    return 1 / k, np.pi * unit * abs(on - between) / layer


print("TESTS (units a = b = g = 1)")
print(f"90-deg wall relaxation energy, c/b=2.9: {shift[2.9]:.3e}")
print(f"its growth when 3-c/b doubles: {shift_ratio:.2f}")
print(f"error of first-order E(0), c/b=2.90: {100*dev_a:.2f} %")
print(f"error of first-order E(0), c/b=2.95: {100*dev_b:.2f} %")
print(f"far-field decay rate, c/b=2: {far_rate:.4f} (theory 1)")
print(f"far-field energy / theory, c/b=2: {far_ratio:.3f}")
for r in (2.9, 3.0, 3.1):
    print(f"lowest P2 mode on unsplit wall, with grid error, c/b={r}: {lowest_mode(r):.5f}")
print("kd after start at kd=1: simulated (third decimal depends on grid), collective coordinate")
for key, val in sim.items():
    print(f"  c/b={key[0]}, time {key[1]}: {val:.3f}, {collective(*key):.3f}")
print("EXAMPLE: inputs")
print(f"P0 = {P0*100:.0f} uC/cm2, susceptibility = {chi:.0f}, c/b = {ratio}")
print(f"g = {g_si:.1e} J m3/C2, layer spacing = {layer*1e9:.2f} nm")
print(f"strain = {100*strain:.2f} %, C11-C12 = {modulus/1e9:.0f} GPa")
print("EXAMPLE: results")
print(f"a = {a_si:.3e} J m/C2, b = {b_si:.3e} J m5/C4")
print(f"gamma/beta = {gamma/beta:.4f}")
print(f"kink half-width 1/k = {1e9/k_si:.3f} nm")
print(f"90-deg wall energy, first order = {sigma*1e3:.3f} mJ/m2")
print("d (nm), E first order, E full minimization (mJ/m2)")
for n in (0, 30, 60, 90):
    scale = dens_unit * xi * 1e3
    print(f"  {n*H*xi*1e9:.2f}, {first_order(ratio, n*H)*scale:.4f}, "
          f"{interaction(ratio, n)*scale:.4f}")
print(f"peak repulsion, first order, at kd = {peak.x:.3f}, d = {peak.x/k_si*1e9:.2f} nm")
print(f"peak repulsive pressure, first order = {peak_press/1e6:.4f} MJ/m3")
print(f"same as field on middle domain = {peak_press/P0/1e5:.2f} kV/cm")
print("EXAMPLE: neglected effects")
print(f"misfit energy density = {W0/1e6:.4f} MJ/m3")
print(f"largest strain that allows splitting, first order = {100*strain_limit:.3f} %")
print(f"equilibrium d, first order = {d_eq*1e9:.2f} nm")
print(f"equilibrium d, full minimization = {d_full*1e9:.2f} nm")
patch = (10e-9)**2 / const.e
print(f"energy gained by splitting, first order, 10x10 nm2 = {(total(0)-best.fun)*patch:.3f} eV")
print(f"thermal energy at {temperature:.0f} K = {const.k*temperature/const.e:.4f} eV")
for g_value in (g_si, g_si / 4):
    width, pin = pinning(g_value)
    print(f"layer pinning estimate, half-width {width*1e9:.2f} nm: {pin/1e6:.2e} MJ/m3")
print("finished without a failed check")
```

Output:

```
TESTS (units a = b = g = 1)
90-deg wall relaxation energy, c/b=2.9: -1.332e-04
its growth when 3-c/b doubles: 4.17
error of first-order E(0), c/b=2.90: 1.59 %
error of first-order E(0), c/b=2.95: 0.77 %
far-field decay rate, c/b=2: 0.9872 (theory 1)
far-field energy / theory, c/b=2: 0.982
lowest P2 mode on unsplit wall, with grid error, c/b=2.9: -0.02028
lowest P2 mode on unsplit wall, with grid error, c/b=3.0: -0.00012
lowest P2 mode on unsplit wall, with grid error, c/b=3.1: 0.01972
kd after start at kd=1: simulated (third decimal depends on grid), collective coordinate
  c/b=2.9, time 100: 2.038, 2.044
  c/b=2.9, time 300: 2.899, 2.906
  c/b=3.0, time 100: 1.000, 1.000
  c/b=3.1, time 100: 0.179, 0.175
EXAMPLE: inputs
P0 = 20 uC/cm2, susceptibility = 100, c/b = 2.8
g = 1.0e-09 J m3/C2, layer spacing = 1.25 nm
strain = 0.07 %, C11-C12 = 100 GPa
EXAMPLE: results
a = 5.647e+08 J m/C2, b = 1.412e+10 J m5/C4
gamma/beta = 0.0526
kink half-width 1/k = 1.931 nm
90-deg wall energy, first order = 13.811 mJ/m2
d (nm), E first order, E full minimization (mJ/m2)
  0.00, 0.7269, 0.7509
  2.00, 0.4818, 0.4883
  3.99, 0.1636, 0.1622
  5.99, 0.0375, 0.0372
peak repulsion, first order, at kd = 1.072, d = 2.07 nm
peak repulsive pressure, first order = 0.1914 MJ/m3
same as field on middle domain = 9.57 kV/cm
EXAMPLE: neglected effects
misfit energy density = 0.0490 MJ/m3
largest strain that allows splitting, first order = 0.274 %
equilibrium d, first order = 5.41 nm
equilibrium d, full minimization = 5.40 nm
energy gained by splitting, first order, 10x10 nm2 = 0.327 eV
thermal energy at 300 K = 0.0259 eV
layer pinning estimate, half-width 1.93 nm: 2.55e-02 MJ/m3
layer pinning estimate, half-width 0.97 nm: 2.15e+00 MJ/m3
finished without a failed check
```
